Decay of a discrete level into a Lorentzian continuum

1. Premises and conventions

We set ħ = 1, so that energies, couplings and rates are all angular frequencies and the Schrödinger equation reads i d|ψ⟩/dt = H|ψ⟩. The derivation rests on four premises.

(i) The state space is spanned by one normalised state |e⟩ of energy E₀ and by continuum states |E⟩, with ⟨e|E⟩ = 0 and ⟨E₁|E₂⟩ = δ(E₁ − E₂). The energy E runs over the whole real axis, and so does every integral over E. The detuning from the level is written Δ = E − E₀.

(ii) The Hamiltonian is independent of time and couples the level to the continuum with matrix elements v(E):

H = E₀|e⟩⟨e| + ∫ E |E⟩⟨E| dE + ∫ [v(E)|E⟩⟨e| + v*(E)|e⟩⟨E|] dE.   (1)

(iii) The spectral density of the coupling, J(E) = |v(E)|², is a Lorentzian centred on the level:

J(E) = (g²κ/2π) / (Δ² + κ²/4),   with g > 0 and κ > 0.   (2)

(iv) At t = 0 the system is in the state |e⟩.

The peak value of (2) is J(E₀) = 2g²/(πκ). The function falls to half of this at Δ = ±κ/2, so κ is the full width at half maximum. The substitution Δ = (κ/2) tan θ turns J(E) dE into (g²/π) dθ, with θ between −π/2 and π/2. The total weight is therefore

∫ J(E) dE = g².   (3)

We seek, for t ≥ 0, the survival amplitude a(t) = exp(iE₀t)⟨e|ψ(t)⟩ and the survival probability P(t) = |a(t)|². A decay rate will mean the rate of a probability, which is twice that of the corresponding amplitude.

2. Elimination of the continuum

Expand the state with the free phases taken out:

|ψ(t)⟩ = a(t) exp(−iE₀t)|e⟩ + ∫ f(E,t) exp(−iEt)|E⟩ dE.

Insert this in the Schrödinger equation and project on ⟨e| and on ⟨E|. The derivatives of the phases cancel the diagonal terms of (1), which leaves

i da/dt = ∫ v*(E) exp(−iΔt) f(E,t) dE,   (4)

i ∂f/∂t = v(E) exp(iΔt) a(t).   (5)

By premise (iv), a(0) = 1 and f(E,0) = 0. Equation (5) then integrates to

f(E,t) = −i v(E) ∫₀ᵗ exp(iΔs) a(s) ds.   (6)

Substitute (6) in (4). Since the evolution is unitary, |a| ≤ 1, and J is integrable by (3). The double integral thus converges absolutely, and Fubini's theorem allows the energy integral to be done first. The result is a closed equation for the amplitude:

da/dt = −∫₀ᵗ K(t − s) a(s) ds,   K(τ) = ∫ J(E) exp(−iΔτ) dE.   (7)

The rate of change of a depends on its earlier values through the memory kernel K, the Fourier transform of the spectral density.

To evaluate K, factorise the denominator of (2) as (Δ − iκ/2)(Δ + iκ/2). For τ > 0 the factor exp(−iΔτ) decays in the lower half of the complex Δ plane, so the contour may be closed there, and the large semicircle contributes zero by Jordan's lemma. The contour runs clockwise around the pole at Δ = −iκ/2, where the residue of the integrand is (g²κ/2π) exp(−κτ/2)/(−iκ). Multiplication by −2πi gives g² exp(−κτ/2). Because J is real, K(−τ) = K*(τ), and K(0) = g² by (3). Hence

K(τ) = g² exp(−κ|τ|/2).   (8)

The weight of the Lorentzian sets the strength of the memory, and its width sets the memory time 2/κ.

3. Reduction to a damped oscillator

Define the superposition of continuum states

|r⟩ = (1/g) ∫ v(E)|E⟩ dE.

It is normalised by (3), and (1) gives H|e⟩ = E₀|e⟩ + g|r⟩. Thus |r⟩ is the state that the level feeds directly. Its amplitude b(t) = exp(iE₀t)⟨r|ψ(t)⟩ follows from (6) and (8):

b(t) = (1/g) ∫ v*(E) exp(−iΔt) f(E,t) dE = −ig ∫₀ᵗ exp[−κ(t − s)/2] a(s) ds.   (9)

The first form of b shows that the right side of (4) is gb. Now differentiate the second form. The upper limit contributes −iga, and the exponential contributes −κb/2. We obtain two equations that are local in time:

da/dt = −igb,   db/dt = −iga − (κ/2)b,   (10)

with a(0) = 1 and b(0) = 0. Conversely, integrating the second of them from b(0) = 0 gives back (9), so the pair is equivalent to (7) with the kernel (8).

Multiply the two equations by a* and b* respectively, add them, and add the complex conjugate. The terms in g cancel:

d(|a|² + |b|²)/dt = −κ|b|².   (11)

The coupling g therefore exchanges probability between |e⟩ and |r⟩, while probability passes from |r⟩ to the rest of the continuum at the rate κ.

Differentiate the first equation of (10), insert the second, and eliminate b by b = (i/g) da/dt. This gives

d²a/dt² + (κ/2) da/dt + g²a = 0,   a(0) = 1,   da/dt = 0 at t = 0.   (12)

The initial slope vanishes because b(0) = 0.

4. The survival amplitude

The trial function exp(λt) solves (12) if λ² + κλ/2 + g² = 0. The roots are

λ = −κ/4 ± iW,   W = √(g² − κ²/16).   (13)

For W ≠ 0 the general solution is exp(−κt/4)(A cos Wt + B sin Wt). The condition a(0) = 1 gives A = 1. The initial slope is −κA/4 + BW, and setting it to zero gives B = κ/(4W). The survival amplitude is

a(t) = exp(−κt/4) [cos Wt + (κ/(4W)) sin Wt].   (14)

No expansion in g or κ was made. Under premises (i) to (iv), equation (14) holds for all t ≥ 0 and for every ratio g/κ, with the case W = 0 understood as a limit. It is even in W, so the choice of square root in (13) has no effect on it.

On differentiating (14), the cosine terms cancel and the sine terms combine through W² + κ²/16 = g²:

da/dt = −(g²/W) exp(−κt/4) sin Wt,   b(t) = −i(g/W) exp(−κt/4) sin Wt.   (15)

The behaviour at short times can be read from (12). At t = 0 the second derivative of a is −g², and differentiating (12) once shows that the third is κg²/2. Since a is real, squaring its Taylor series gives

P(t) = 1 − g²t² + (κg²/6)t³ + O(t⁴).   (16)

The decay starts quadratically, with a coefficient equal to the total weight (3). The width first enters at third order.

5. The three regimes

Oscillatory decay, g > κ/4. Here W is real and is taken positive. Define an angle φ between 0 and π/2 by sin φ = κ/(4g), so that cos φ = W/g. The addition theorem for the cosine turns (14) into

a(t) = (g/W) exp(−κt/4) cos(Wt − φ).   (17)

The probability oscillates under an envelope that decays at the rate κ/2. The level is first empty at

t₀ = (π/2 + φ)/W,   (18)

and again after each further interval π/W. At t₀ we have sin Wt₀ = cos φ = W/g, so (15) gives |b(t₀)|² = exp(−κt₀/2). Between the zeros the level is repopulated. By (15) the maxima of P lie at t = nπ/W, with n = 1, 2, …, and by (14) their heights are

P(nπ/W) = exp[−nπκ/(2W)].   (19)

As κ → 0 at fixed t, equation (14) tends to cos gt, the undamped Rabi oscillation between |e⟩ and |r⟩.

Critical damping, g = κ/4. The two roots (13) coincide. As W → 0, cos Wt → 1 and (sin Wt)/W → t, so that

a(t) = (1 + κt/4) exp(−κt/4).   (20)

This function satisfies (12) with g = κ/4, and it has no zero for t ≥ 0.

Monotonic decay, g < κ/4. Put W = iw, with w = √(κ²/16 − g²) > 0. Then cos Wt = cosh wt and (sin Wt)/W = (sinh wt)/w. Writing the hyperbolic functions as exponentials brings (14) to the form

a(t) = [Γ₂ exp(−Γ₁t/2) − Γ₁ exp(−Γ₂t/2)] / (Γ₂ − Γ₁),   (21)

Γ₁ = (κ/2)[1 − √(1 − 16g²/κ²)],   Γ₂ = (κ/2)[1 + √(1 − 16g²/κ²)].   (22)

The two rates are positive and obey Γ₁ + Γ₂ = κ and Γ₁Γ₂ = 4g². By (15), da/dt = −(g²/w) exp(−κt/4) sinh wt, which is negative for t > 0. The amplitude therefore falls steadily from 1 to 0 without changing sign. Together with (17) and (20), this proves that g > κ/4 is necessary and sufficient for oscillation.

6. Weak coupling and the fastest decay

For g ≪ κ use √(1 − x) = 1 − x/2 − x²/8 − … with x = 16g²/κ². The smaller rate and the coefficient of its exponential in (21) become

Γ₁ = (4g²/κ)[1 + 4g²/κ² + O(g⁴/κ⁴)],

Γ₂/(Γ₂ − Γ₁) = 1 + 4g²/κ² + O(g⁴/κ⁴).   (23)

The two coefficients in (21) sum to 1, so the fast exponential has the coefficient −4g²/κ² to leading order. In the limit g/κ → 0 at fixed g²t/κ it drops out, and

P(t) → exp(−Γ₀t),   Γ₀ = 4g²/κ = 2πJ(E₀).   (24)

The last equality follows from the peak value of (2) and identifies Γ₀ with the rate given by Fermi's golden rule. Equation (23) supplies the leading relative correction to that rate, 4g²/κ² = Γ₀/κ.

Now hold g fixed and vary κ. For κ < 4g the envelope of P decays at the rate κ/2, which grows with κ. For κ > 4g the decay at long times has the rate

Γ₁ = 4g²/Γ₂ = 8g² / [κ + √(κ² − 16g²)],   (25)

which falls as κ grows. The two branches meet at κ = 4g. The exponential rate at long times thus takes its largest value, 2g, at critical damping, and further broadening of the continuum slows the decay.

7. The final energy distribution

In every regime a(t) decays exponentially at long times, so (6) has a limit as t → ∞. It equals −i v(E) ã(Δ), where ã(Δ) is the integral of exp(iΔt) a(t) over all t ≥ 0. Multiply (12) by exp(iΔt) and integrate by parts, using the initial values. The first derivative of a contributes −1 − iΔã and the second contributes iΔ − Δ²ã. Solving for ã gives

ã(Δ) = (κ/2 − iΔ) / (g² − Δ² − iκΔ/2).

The probability density for ending at energy E is S(E) = J(E)|ã|². The squared modulus of the numerator of ã cancels the denominator of (2):

S(E) = (g²κ/2π) / [(g² − Δ²)² + κ²Δ²/4].   (26)

The denominator equals Δ⁴ − 2(g² − κ²/8)Δ² + g⁴. For g > κ/√8 it has two minima, and S has two peaks, at Δ = ±√(g² − κ²/8). Otherwise S has a single peak at Δ = 0. In the interval κ/4 < g ≤ κ/√8 the survival probability therefore oscillates although the final distribution is not split.

8. Illustration: a transmon coupled to a lossy resonator

We model an aluminium transmon as a two-level system and a niobium resonator as one harmonic mode, both with transition energy E₀. The mode loses energy to a bath of oscillators that is initially in its vacuum state, and the transmon has no other coupling. All couplings are taken to conserve the number of excitations. With one excitation present, |e⟩ is the excited transmon, |r⟩ is the state with one photon in the resonator, and g is the matrix element between them.

To find J for this model, first leave out the transmon. Give the bath a Lorentzian spectral density centred on E₀, with full width Λ and peak value κ/2π, and hence with weight κΛ/4. The photon is then itself a discrete level of the kind defined in Section 1. For Λ > 4κ, equations (21) and (22) apply to it with g² replaced by κΛ/4 and κ replaced by Λ. Its smaller rate is (Λ/2)[1 − √(1 − 4κ/Λ)].

We take the bath to be flat, Λ → ∞. This rate then tends to κ and the coefficient of its exponential tends to 1, so the photon's survival amplitude is exp(−κt/2). By the definition of |r⟩, the kernel in (7) is g² times the survival amplitude of |r⟩ with the level uncoupled. The kernel seen by the transmon is therefore (8), and its inverse Fourier transform is the Lorentzian (2). The width κ is the photon loss rate, and we define the quality factor as Q = E₀/κ.

Assume E₀/2π = 6 GHz and g/2π = 1 MHz, and compare three values of Q. These parameters are assumed, and the results describe the model rather than aluminium or niobium as materials.

For an assumed Q = 6000, the width is κ/2π = 1 MHz, and g > κ/4. Equation (13) gives W/2π = 0.968 MHz, and the envelope of P has the time constant 2/κ = 318 ns. By (18) the transmon is first empty at t₀ = 300 ns, when the photon is in the resonator with probability 0.390. By (19) the excitation returns to the transmon with probability 0.197 at π/W = 516 ns.

Critical damping requires Q = E₀/(4g) = 1500, that is, κ/2π = 4 MHz. The exponential factor of P then has its shortest time constant, 1/(2g) = 79.6 ns.

For an assumed Q = 300, the width is κ/2π = 20 MHz, and g < κ/4. Equation (22) gives 1/Γ₁ = 788 ns and 1/Γ₂ = 8.04 ns. The golden rule (24) gives 1/Γ₀ = 796 ns. The rate Γ₁ exceeds Γ₀ by 1.02 percent, of which the leading correction in (23) accounts for 1 percent.

The survival probabilities from (14), (20) and (21) are:

t (ns) | P for Q = 6000 | P for Q = 1500 | P for Q = 300
100 | 0.6846 | 0.7546 | 0.8990
250 | 0.0432 | 0.2856 | 0.7432
500 | 0.1953 | 0.0320 | 0.5411
1000 | 0.0373 | 0.0002 | 0.2868

At t = 1000 ns the critically damped resonator leaves the smallest excitation in the transmon, and the resonator with the greatest loss leaves the largest.